# Step Speed from Kink-Pair Nucleation: Two Derivations of the Square-Root Law

A simulation of step-flow growth can treat a crystal step in two ways. It can follow every kink along the edge, or it can move the edge as a line with a prescribed speed. The second way is far cheaper, but it needs a formula for the speed and a rule for how long an edge must be before the formula applies. For an edge that advances by nucleating its own kinks, the formula is

\[
v=a\sqrt{2Ju}. \tag{1}
\]

Here \(a\) is the spacing between atomic rows, \(J\) is the number of kink pairs nucleated per length of edge and per time, and \(u\) is the speed of one kink.

## The model

Let \(x\) run along the step and let \(h(x,t)\) be the number of rows added at \(x\). A nucleus is a short piece of new row. Its left end is a kink moving left at speed \(u\) and its right end is a kink moving right at speed \(u\), so the piece lengthens at \(2u\). When a right-mover meets a left-mover, the gap between two pieces of row closes and both kinks vanish.

Nuclei appear at random and independently, with the same rate \(J\) everywhere on the current edge, including on rows just begun. Their initial width is neglected. \(J\) counts pairs that survive to grow, and neither \(J\) nor \(u\) depends on how many kinks are present. The step is straight and unbounded, and \(v\) is its long-time mean speed.

## First derivation: balance of kink pairs

Let \(r\) and \(l\) be the numbers of right-movers and left-movers per length. In time \(dt\) each kink lays down a length \(u\,dt\) of new row. A length \(L\) of edge holds \((r+l)L\) kinks, so its mean height rises by \((r+l)L\,u\,dt/L\), and

\[
v=a\,u\,(r+l). \tag{2}
\]

Now count collisions. Seen from a right-mover, left-movers approach at speed \(2u\). If the positions of the two kinds are uncorrelated, one right-mover meets \(2u\,l\,dt\) left-movers in time \(dt\), so pairs vanish at rate \(2u\,r\,l\) per length. Pairs are created at rate \(J\), hence

\[
\frac{dr}{dt}=\frac{dl}{dt}=J-2u\,r\,l. \tag{3}
\]

A straight step has \(r=l\). In the steady state \(J=2ur^2\), so

\[
r=l=\rho,\qquad \rho=\sqrt{\frac{J}{2u}}. \tag{4}
\]

Equation (2) then gives

\[
v=2au\rho=a\sqrt{4u^2\,\frac{J}{2u}}=a\sqrt{2Ju}.
\]

The square root arises because annihilation needs two kinks. Doubling \(J\) raises the kink density, and so the speed, by a factor \(\sqrt2\).

**A misaligned step.** Kinks are born and die in pairs, so \(s=r-l\) is conserved. A step at a small angle to the rows has \(s\neq0\), with \(a|s|\) equal to its slope. The steady state of (3) still requires \(rl=J/2u\), and

\[
(r+l)^2=(r-l)^2+4rl=s^2+\frac{2J}{u},
\qquad
v=a\sqrt{2Ju+u^2s^2}. \tag{5}
\]

For \(u|s|\gg\sqrt{2Ju}\) the speed tends to \(au|s|\), and the kinks imposed by the misalignment carry the growth. Equation (1) is the opposite limit.

**The start from a straight edge.** Write \(\Omega=\sqrt{2Ju}=2u\rho\), the steady number of rows per time. With \(r=l=0\) at \(t=0\), the solution of (3) is \(r=\rho\tanh\Omega t\). Its derivative is \(\rho\Omega\,\mathrm{sech}^2\Omega t\), the right side of (3) is \(J(1-\tanh^2\Omega t)\), and the two agree because \(\rho\Omega=2u\rho^2=J\). The number of added rows is

\[
\int_0^t 2ur\,dt'=\ln\cosh\Omega t\;\to\;\Omega t-\ln 2 . \tag{6}
\]

Within this mean-field picture the lag behind (1) grows from zero and levels off at 0.69 row.

The weak point is the assumed absence of correlation. Newborn kinks sit side by side, and collisions remove kinks that are close together. That these effects leave the steady collision rate unchanged has to be shown.

## Second derivation: the stationary state without a closure

**The stationary weight.** Bend the edge into a ring of length \(L\), with \(n\) right-movers and \(n\) left-movers. Let \(p_n\) be the probability density of finding kinks of each kind at given positions. Try

\[
p_n=C\rho^{2n}, \tag{7}
\]

which is the same for all positions. Three processes change \(p_n\).

1. Free motion shifts all positions at constant speeds. It leaves a density that is uniform in the positions unchanged.
2. Nucleation anywhere removes the configuration, at rate \(JL\,p_n\). Annihilation supplies it, from configurations with one extra pair about to meet at some point \(X\). The gap of that pair closes at speed \(2u\), so the gain is \(2u\int_0^L p_{n+1}\,dX=2uL\rho^2p_n\). Gain and loss cancel if \(2u\rho^2=J\).
3. Pairs with a vanishing separation that is opening can come from nucleation alone. They leave zero separation at rate \(2u\,p_n\) per length, and are supplied at rate \(J\,p_{n-1}\). With (7) this requires \(2u\rho^2p_{n-1}=Jp_{n-1}\), the same condition.

So (7) is stationary when \(\rho\) has the value (4). For given \(n\), all kink positions are independent and uniform, although collisions and births go on all the time.

**The speed on a ring.** Kinks of one kind are interchangeable, so integrating over positions gives \(L^{2n}/(n!)^2\). With \(q=\rho L\),

\[
P(n)=\frac{1}{Z}\,\frac{q^{2n}}{(n!)^2},\qquad
Z=\sum_{n\ge0}\frac{q^{2n}}{(n!)^2}=I_0(2q), \tag{8}
\]

where \(I_0\) and \(I_1\) are modified Bessel functions. The mean number of pairs is

\[
\langle n\rangle=\frac1Z\sum_{n\ge1}\frac{q^{2n}}{n!\,(n-1)!}
=\frac{q}{Z}\sum_{m\ge0}\frac{q^{2m+1}}{m!\,(m+1)!}
=q\,\frac{I_1(2q)}{I_0(2q)} .
\]

The ring has \(2\langle n\rangle/L\) kinks per length, so its speed is

\[
v_L=\frac{2au\langle n\rangle}{L}=a\sqrt{2Ju}\;R(z),\qquad
R(z)=\frac{I_1(z)}{I_0(z)},\quad z=2\rho L. \tag{9}
\]

For a short ring \(R\approx z/2=\rho L\), and \(v_L\approx 2au\rho^2L=aJL\): each nucleus completes a row before the next appears. For a long ring \(I_0\approx e^z/\sqrt{2\pi z}\). Since \(I_1=I_0'\), \(R\) is the derivative of \(\ln I_0\), so \(R\approx1-1/(2z)\), which tends to 1.

**From the ring to the straight step.** A straight edge has no kinks at first, so it does not start in the stationary state. Compare two edges on the same ring that receive the same nuclei at the same places and times. One starts straight. The other starts from a stationary profile \(h_0(x)\), with \(h_0(0)=0\).

Between nucleations, the height at \(x\) after a time \(\tau\) is the largest earlier height within a distance \(u\tau\). A nucleus adds one row at its position. Both rules preserve order: an edge that is nowhere behind another stays so. Both also commute with adding a constant to \(h\). As \(h_0\) lies between its minimum and its maximum,

\[
h_{\rm straight}+\min h_0\;\le\;h_{\rm stationary}\;\le\;h_{\rm straight}+\max h_0 \tag{10}
\]

at every later time.

The extremes of \(h_0\) can be computed. Going round the ring from \(x=0\), the profile takes \(n\) steps up and \(n\) steps down, and all orders are equally likely. To count walks that reach height \(k\ge1\), reverse every step after the first arrival at \(k\). The end moves from 0 to \(2k\), so there are \(n+k\) steps up, and the number of such walks is \(\binom{2n}{n+k}\). Summing the probabilities of reaching \(1,2,\dots,n\) gives the mean maximum

\[
M_n=\sum_{k=1}^{n}\frac{\binom{2n}{n+k}}{\binom{2n}{n}}
=\frac12\left[\frac{4^n}{\binom{2n}{n}}-1\right], \tag{11}
\]

because all binomials \(\binom{2n}{j}\) add up to \(4^n\) and are symmetric about \(j=n\).

Next, \(\binom{2n}{n}\ge4^n/(2\sqrt n)\) for \(n\ge1\). This is an equality at \(n=1\). From \(n\) to \(n+1\) the left side grows by \(4(n+\tfrac12)/(n+1)\) and the right side by \(4\sqrt{n/(n+1)}\), which is smaller since \((n+\tfrac12)^2>n(n+1)\). Hence \(M_n\le\sqrt n\), which also holds at \(n=0\).

To average over \(n\), note from (8) that \(\langle n^2\rangle=q^2\), because the factor \(n^2\) turns \((n!)^2\) into \(((n-1)!)^2\). So \(\langle n\rangle\le q\) and \(\langle\sqrt n\rangle\le\sqrt{\langle n\rangle}\le\sqrt q\). The mean depth of the minimum obeys the same bound by symmetry.

Finally choose \(L=2ut\). The height at \(x=0\) and time \(t\) depends on events within \(ut\) on either side, so the ring and the unbounded edge give the same result for a straight start. Then \(q=2\rho ut=\Omega t\). The stationary edge advances on average by \(\Omega tR\) rows, and (10) gives

\[
\left|\,\langle h_{\rm straight}(0,t)\rangle-\Omega t\,R(2\Omega t)\,\right|\le\sqrt{\Omega t}. \tag{12}
\]

Divide by \(t\) and let \(t\) grow. The right side vanishes as \(1/\sqrt t\), \(R\) tends to 1, and the mean speed is \(a\Omega=a\sqrt{2Ju}\).

## What each derivation assumes

Both derivations use constant \(J\) and \(u\), narrow nuclei and annihilation on contact. The first adds the assumption that opposite kinks are uncorrelated, and uses it at all times. The second uses the independence of nucleation events to prove this property in the stationary state, and then needs no assumption about correlations during the start.

The difference shows in the approach to steady growth. The height at a given point after a straight start equals the length of the longest chain of nuclei in which each lies within the spreading range of the one before and the row begun by the last has reached the point, because a nucleus sits on the highest row that has reached its position. This can be simulated by drawing random nuclei and finding the longest chain by a sorting algorithm. At \(\Omega t=100\) the mean of 40 runs was 97.7 rows; at \(\Omega t=1000\) the mean of 5 runs was 992.0 rows. The lags, 2.3 and 8.0 rows, carry standard errors of about 0.5 and 2.8 rows. They lie within the bounds of about 10 and 32 rows from (12), and above the 0.69 row of (6). The mean-field balance thus gives the correct steady speed, while its transient need not be trusted. The runs are too few to establish how the lag grows. The exact distribution of the chain length, a known result not derived here, gives mean lags of 2.8 and 6.0 rows, close to \(0.60\,(\Omega t)^{1/3}\): the lag keeps growing and does not level off.

A second source of pairs that is also uniform and independent only adds to \(J\), and both derivations still hold. For other changes, such as a \(J\) that depends on the kink density, the first derivation is easier to extend. Such an extension is a mean-field estimate until its stationary state has been examined.

## A step on TiN(001)

Titanium nitride is a metallic nitride used for barrier and gate layers in semiconductor devices. For a [100] step on its (001) face, a lattice constant of 0.424 nm gives \(a=0.212\) nm, and one TiN unit occupies \(b=0.424\) nm of edge. Take \(J=0.80\ \mathrm{nm^{-1}s^{-1}}\) and \(u=4000\) nm/s. These are round values chosen for illustration, not measured or computed for TiN. The film is taken to grow from TiCl\(_4\) and NH\(_3\) at 700 K. Then

\[
\Omega=\sqrt{2(0.80)(4000)}\ \mathrm{s^{-1}}=80\ \mathrm{s^{-1}},\qquad
v=0.212\times80=17.0\ \mathrm{nm/s},
\]

or 1.02 µm/min. The density of each kind of kink is \(\rho=\sqrt{0.80/8000}=0.010\ \mathrm{nm^{-1}}\), so kinks are 50 nm apart on average. With terraces 20 nm wide and layers 0.212 nm high, the film grows at \(0.212\times17.0/20=0.18\) nm/s, or 10.8 nm/min.

**Length of the simulated edge.** Here \(z=L/(50\ \mathrm{nm})\). Simulations that apply the height rule on a ring, with no collision rate put in, compare with (9) as follows.

| Ring length (nm) | \(v_L/v\), simulated | \(R(z)\) |
|---|---|---|
| 50 | 0.447 | 0.446 |
| 150 | 0.808 | 0.810 |
| 300 | 0.911 | 0.912 |

A periodic cell of 50 nm would lose more than half of the speed. For an error of 1% relative to \(v\), \(1/(2z)=0.01\) gives \(z=50\), a cell of 2.5 µm.

**Alignment.** By (5), one net kink per 50 nm, \(s=0.02\ \mathrm{nm^{-1}}\), gives \(us=80\ \mathrm{s^{-1}}\) and raises the speed by \(\sqrt2\) at fixed \(J\) and \(u\). The slope is \(0.212\times0.02=0.0042\), an angle of 0.24°. Equation (1) therefore needs an edge aligned to much better than that.

**Precursor supply.** Constant \(u\) requires that kinks do not compete for material. At 0.01 Torr of TiCl\(_4\), kinetic gas theory gives about 9600 impacts per nm² and second. The film takes up \(v/(20\ \mathrm{nm}\times ab)=9.4\) units per nm² and second, or 0.1% of them. One kink takes up \(u/b\approx9400\) units per second. If a tenth of the impacts is usable, an assumed figure, a disc of radius 1.8 nm feeds a kink. That is small against the mean spacing of 50 nm. Still, with independent positions a fraction \(1-e^{-2(3.5)/50}\approx13\%\) of the kinks have a neighbour within 3.5 nm and share part of their supply, so constant \(u\) is an approximation. NH\(_3\) is taken to be plentiful. At much lower pressure the kinks would share a limited supply, and \(J\) and \(u\) would depend on the kink density.

**Thermal kinks.** An edge in equilibrium has about \((2/b)e^{-E/kT}\) kinks per length, where \(E\) is the kink energy. For assumed values of 0.5 and 0.4 eV at 700 K, this is 0.06 and 0.31 of the driven density. These kinks are not a separate source to be added to \(J\). In a simple lattice step where units attach \(S\) times as often as they leave a kink, the rate of surviving pairs gives, for sparse kinks, \(\rho=\sqrt S\,e^{-E/kT}/b\), so the thermal density is already contained in (4) and the two ratios correspond to \(S\approx285\) and \(S\approx10\). The chosen \(J\) and \(u\) are then possible only if \(E\) exceeds about 0.33 eV, where the thermal density equals the driven one. Scanning-tunnelling studies of island shapes on TiN(001) have reported a kink energy near 0.1 eV, with a large uncertainty, for ⟨100⟩ steps. At that value the thermal density would be some thirty times the driven one, kinks would be a few units apart, and equation (1) would not describe this step.

**Discrete units.** Nuclei one unit wide directly supply \(Jb/\Omega=0.4\%\) of the advance. A kink lives for \(\rho/J=12.5\) ms on average and travels 50 nm. Random attachment spreads a path of that length by \(\sqrt{50b}=4.6\) nm; the effect on \(v\) was not computed.

**Roughness.** In the stationary state of a long edge, the height difference over a distance \(x\) has variance \(2\rho x\), since kinks of both kinds are independent. Over 1000 nm this is 20 rows squared, a displacement of \(0.212\sqrt{20}=0.95\) nm. That is small beside the 20 nm terrace. It measures how far one step wanders along its own length; how the gap between neighbouring steps changes in time was not computed.

**The real case.** The film growth rate above assumes step flow alone, with no islands nucleating on the terraces; whether TiN grows this way under the chosen conditions was not examined. A deposited TiN film can also be polycrystalline, which breaks the assumption of an unbounded step. In a height-rule simulation of a 500 nm segment whose ends swallow kinks, the speed was 0.92 to 0.93 of \(v\), within sampling noise. For short segments a bound suffices: one nucleus adds at most one row over the length \(L\), so the speed cannot exceed \(aJL\). With \(L=50\) nm this is 40 rows per second, half of the value from (1). In a film with grains of that size, equation (1) would overestimate the step speed at least twofold at the same \(J\) and \(u\), provided that the steps are aligned with the rows and the grain boundaries neither emit kinks nor promote nucleation. If they do, the bound \(aJL\) does not apply.
